# Steady Eley-Rideal Loss of Radicals at a Wall and in Pores

A calculation of how far radicals penetrate a porous dielectric needs a loss probability at the pore wall. One must decide whether to insert the sticking probability of a clean surface, the abstraction probability of a covered one, or some combination, and whether the value may be held constant while the radical flux falls with depth. For direct Eley-Rideal recombination in steady state, a site balance settles both questions.

## The site balance

Radicals of one kind strike a wall made of identical, independent sites. For now every arrival meets one site. If the site is empty, the radical is adsorbed with probability $s$. If it is filled, the radical abstracts the adsorbed one with probability $p$, and the molecule so formed leaves at once. In all other cases the radical returns to the gas. Both probabilities are constants, with $s+p>0$. Thermal desorption and surface hopping are left out at first and added below.

The algebra uses atomic units with temperature as an energy, so $k_B=1$. For a gas of density $n$, pressure $P=nT$ and particle mass $m$, the flux onto a wall is the Maxwell average over velocities directed towards it:

$$
\Gamma=n\int_0^\infty v\sqrt{\frac{m}{2\pi T}}\,e^{-mv^2/2T}\,dv
=n\sqrt{\frac{m}{2\pi T}}\,\frac{T}{m}
=\frac{P}{\sqrt{2\pi mT}} .
\tag{1}
$$

If each site occupies an area $a$, it receives $F=\Gamma a$ arrivals per unit time.

Let $\theta$ be the probability that a site is filled. An empty site fills at the rate $Fs$, and a filled site empties at the rate $Fp$. Hence

$$
\frac{d\theta}{dt}=F\left[s(1-\theta)-p\theta\right].
\tag{2}
$$

Within this model, (2) involves no mean-field approximation. An arrival acts on one site, with a probability that depends on the state of that site alone, so no correlation between neighbours enters.

In steady state the bracket vanishes. Then $s=(s+p)\theta$, and

$$
\theta_\infty=\frac{s}{s+p},\qquad 1-\theta_\infty=\frac{p}{s+p}.
\tag{3}
$$

The flux has cancelled, because filling and emptying are both driven by arrivals.

## The loss probability

An arriving radical is lost from the gas if it is adsorbed or if it abstracts. The two events belong to different states of the site, so their probabilities add:

$$
\gamma(\theta)=s(1-\theta)+p\theta .
\tag{4}
$$

Inserting (3) gives

$$
\gamma=\frac{sp}{s+p}+\frac{ps}{s+p}=\frac{2sp}{s+p}.
\tag{5}
$$

This is the harmonic mean of $s$ and $p$. The two equal terms show where the factor 2 comes from: in steady state each abstraction must be matched by one adsorption that refills the site. Each molecule therefore removes two radicals from the gas, one when it adsorbs and one when it abstracts. The number of molecules formed per arrival is $\gamma/2$. In a gas-phase balance, the wall is a sink $\gamma\Gamma$ for radicals and a source $\gamma\Gamma/2$ for molecules.

An event-by-event simulation with $s=0.3$ and $p=0.1$ gave a loss of 0.1502 per arrival, against 0.1500 from (5). It gave 0.0751 molecules per arrival and a coverage of 0.750, in agreement with $\gamma/2=0.075$ and $\theta_\infty=0.75$.

### Which step controls the loss

Call the smaller of the two probabilities $b$ and the larger $c$. Then $\gamma=2b\,c/(b+c)$. Since $b\le c$, the fraction $c/(b+c)$ lies between $1/2$ and 1, so

$$
\min(s,p)\le\gamma\le2\min(s,p).
\tag{6}
$$

The slower step fixes the loss to within a factor of two. The sensitivities make this more precise. From $\ln\gamma=\ln2+\ln s+\ln p-\ln(s+p)$,

$$
\frac{\partial\ln\gamma}{\partial\ln p}=1-\frac{p}{s+p}=\theta_\infty,
\qquad
\frac{\partial\ln\gamma}{\partial\ln s}=1-\frac{s}{s+p}=1-\theta_\infty .
\tag{7}
$$

On a nearly full surface the loss follows $p$, and an error in $s$ hardly matters. On a nearly empty surface the roles are reversed.

Three cases show the meaning. For $p\ll s$ the surface is almost full and $\gamma\simeq2p$. For $s\ll p$ it is almost empty and $\gamma\simeq2s$. For $s=p$ half the sites are filled and $\gamma=s$. If $p=0$ and $s>0$, the surface fills once and the steady loss is zero, however large $s$ may be.

### Approach to the steady state

Equation (2) can be written $d\theta/dt=-F(s+p)(\theta-\theta_\infty)$, because $Fs=F(s+p)\theta_\infty$. At constant flux its solution from an initial coverage $\theta_0$ is

$$
\theta(t)=\theta_\infty+(\theta_0-\theta_\infty)e^{-t/\tau},
\qquad \tau=\frac{1}{F(s+p)} .
\tag{8}
$$

Equation (4) is $\gamma(\theta)=s-(s-p)\theta$. Substituting (8) and collecting the constant part into the steady value (5) gives

$$
\gamma(t)=\gamma+(s-p)(\theta_\infty-\theta_0)e^{-t/\tau}.
\tag{9}
$$

At $t=0$ an empty surface has loss $s$ and a full one has loss $p$, as (4) requires. A short measurement on a fresh surface thus returns $s$, not the steady loss. The steady $\gamma$ is independent of flux, but the time needed to reach it is inversely proportional to flux.

## What changes when an assumption is dropped

### Inert area

Suppose that sites cover only a fraction $f$ of the wall and the rest is inert. The balance (2) on each site is unchanged, and so is $\theta_\infty$. An arrival meets a site with probability $f$, so the loss becomes

$$
g=f\,\frac{2sp}{s+p}=\frac{2(fs)(fp)}{fs+fp}.
\tag{10}
$$

The second form follows on multiplying numerator and denominator by $f$. For identical active sites, the steady loss therefore depends only on the surface averages $fs$ and $fp$. The relaxation time does not share this property. For given averages and given $a$, the probabilities on a site are larger by $1/f$, and $\tau$ is shorter by the factor $f$. With $f=0.6$ and the previous $s$ and $p$, simulation gave 0.0891 against 0.0900 from (10).

### Thermal desorption

Let adsorbed radicals also desorb, as radicals, at a rate $k$, and put $\kappa=k/F$. The steady balance is now $s(1-\theta)=(p+\kappa)\theta$, so $\theta=s/(s+p+\kappa)$. The net loss subtracts the radicals given back:

$$
\gamma_{\rm net}=s(1-\theta)+p\theta-\kappa\theta
=(p+\kappa)\theta+p\theta-\kappa\theta
=\frac{2sp}{s+p+k/F}.
\tag{11}
$$

The second step uses the balance to replace $s(1-\theta)$. Desorption lowers the loss and makes it depend on flux. Equation (5) holds when $k\ll F(s+p)$, a condition that becomes harder to meet where the local flux is small, as it is deep in a pore. For $s=0.3$, $p=0.1$ and $\kappa=0.2$, simulation gave 0.1004 against 0.1000 from (11).

### Hopping before reaction

An arrival may be held weakly and visit several sites before it leaves. Let $s$ and $p$ now apply to each visit, and let $q$ be the probability of leaving after an unsuccessful visit. In mean field, each visit meets a site of average occupation. Adsorption and abstraction then still occur in the ratio $s(1-\theta)$ to $p\theta$. Their equality in steady state gives the same coverage (3), and the reaction probability per visit is $g$ from (10).

The atom reacts on visit $j+1$ if $j$ earlier visits failed and were each followed by a hop. Summing the geometric series,

$$
\gamma_{\rm hop}=\sum_{j=0}^{\infty}g\,[(1-g)(1-q)]^j
=\frac{g}{1-(1-g)(1-q)}=\frac{g}{g+q-gq}.
\tag{12}
$$

For $q=1$ this returns $g$. For $g\ll q$ it is close to $g/q$, the direct loss multiplied by the mean number of visits. With $f=0.6$, $q=0.25$, $s=0.3$ and $p=0.1$, a simulation with hops to randomly chosen sites gave a loss of 0.2840 against 0.2835, and a coverage of 0.748 against 0.75. It does not test the effect of repeated returns to the same few sites, which (12) neglects.

Thus the coverage formula survives hopping in mean field, while the loss formula (5) can fail by a large factor.

## Penetration into a pore

Take a long straight pore of diameter $d$, in which radicals fly from wall to wall without gas collisions and those not lost are re-emitted with the cosine law. Because the steady $\gamma$ does not depend on flux, one constant value applies wherever the wall has reached its steady state; at finite time this excludes depths that have not yet filled.

The mean square axial flight is needed first. Let a unit flight direction have components $\nu$ along the inward normal, $\eta$ across the pore and $u$ along its axis. Projected on the cross-section, the flight makes an angle with the normal whose cosine is $\nu/\sqrt{\nu^2+\eta^2}$. The chord of the circle is $d$ times this cosine. The full path length is the chord divided by $\sqrt{\nu^2+\eta^2}$, so the axial displacement is

$$
z=\frac{d\,\nu u}{\nu^2+\eta^2}=\frac{d\,\nu u}{1-u^2}.
\tag{13}
$$

Use polar angles about the axis: $u=\cos\alpha$ and $\nu=\sin\alpha\cos\phi$, with $0<\alpha<\pi$ and $-\pi/2<\phi<\pi/2$. The cosine law gives the weight $(\nu/\pi)\sin\alpha\,d\alpha\,d\phi$, and $z^2=d^2\cos^2\phi\cos^2\alpha/\sin^2\alpha$. The powers of $\sin\alpha$ cancel:

$$
\langle z^2\rangle=\frac{d^2}{\pi}\int_{-\pi/2}^{\pi/2}\cos^3\phi\,d\phi\int_0^\pi\cos^2\alpha\,d\alpha
=\frac{d^2}{\pi}\cdot\frac43\cdot\frac{\pi}{2}=\frac{2d^2}{3}.
\tag{14}
$$

Now let $c(z)$ be the rate of wall collisions per unit length, and $K$ the distribution of axial flights. Away from the mouth, each collision at $z$ follows a collision elsewhere that the radical survived:

$$
c(z)=(1-\gamma)\int K(z-z')\,c(z')\,dz'
\simeq(1-\gamma)\left[c+\tfrac12\langle z^2\rangle c''\right].
\tag{15}
$$

The expansion assumes that $c$ varies little over a typical flight; the first-order term vanishes because $K$ is even. Subtracting $(1-\gamma)c$ from both sides leaves $\gamma c=(1-\gamma)(d^2/3)c''$. For $\gamma\ll1$ the factor $1-\gamma$ may be dropped, and the solution decaying into a deep pore is

$$
c\propto e^{-z/L},\qquad L=\frac{d}{\sqrt{3\gamma}}.
\tag{16}
$$

A factor of four in the loss therefore changes the depth by a factor of two.

The expansion in (15) cannot simply be carried to fourth order. The same substitution in $\langle z^4\rangle$ leaves $\cos^4\alpha/\sin^2\alpha$ in the integrand, which diverges for flights nearly parallel to the axis. Equation (16) is thus a leading result for $L\gg d$, at depths comparable with $L$.

## Oxygen atoms in a silica pore

Consider oxygen atoms from a downstream strip plasma entering a pore of diameter 2.0 nm with carbon-free SiO$_2$ walls, at 525 K. The inputs are rough values chosen for this setting: $s=0.05$, $p=0.002$, an atom pressure of 0.01 Torr and 5.0 sites per nm$^2$, which fill the wall ($f=1$).

Equations (3) and (5) give

$$
\theta_\infty=\frac{0.05}{0.052}=0.96,\qquad
\gamma=\frac{2(0.05)(0.002)}{0.052}=0.0038 .
\tag{17}
$$

The wall is nearly full, and the loss is close to $2p=0.004$. By (7), a 10% error in $p$ moves $\gamma$ by nearly 10%, whereas the same error in $s$ moves it by about 0.4%.

The flux (1) is $3.83\times10^4$ atoms per nm$^2$ per second. Division by 5.0 sites per nm$^2$ gives $F=7.67\times10^3$ per second, and $\tau=1/(7.67\times10^3\times0.052)$ s $=2.5$ ms. Starting from an empty wall, the loss comes within 10% of its steady value when the second term of (9) has fallen to $0.1\gamma$:

$$
t=\tau\ln\frac{(s-p)\theta_\infty}{0.1\gamma}
=2.5\ \text{ms}\times\ln120=12\ \text{ms}.
\tag{18}
$$

This time is for the full outside flux. Deeper in the pore settling is slower, and by more than the fall of the steady flux suggests, because unfilled wall nearer the mouth takes up atoms with a probability near $s$ until it has filled. At a depth of one decay length (about 19 nm, see below) settling takes several times longer than 12 ms. An initially clean wall at first takes up atoms with probability 0.05, which is 13 times the steady loss; by (9) the value then falls as the sites fill.

The decay length (16) is $L=2.0/\sqrt{3\times0.003846}=18.6$ nm. A random walk of atoms in a long pore, with the same $d$ and $\gamma$ and cosine emission, tests this value. For a source at one point, (16) implies that a fraction $1/e$ of the atoms is lost farther away than $L$. The walk puts that distance at 17.9 nm, which within its sampling error is 3 to 4% less than the formula. Here $d/L=0.11$, so typical flights are not negligibly short. The standard sampling error for the 40000 atoms followed is about 0.12 nm, so the difference is mainly due to the truncated expansion in (15), which does not describe the long axial flights fully.

### The size of the neglected effects

**Hopping.** Take a physisorption well of $W=0.15$ eV and a hopping barrier of $B=0.075$ eV, again as rough values. With equal rate prefactors, leaving and hopping compete as $e^{-W/T}$ and $e^{-B/T}$, so

$$
q=\frac{1}{1+e^{(W-B)/T}}=\frac{1}{1+e^{0.075/0.04524}}=0.16 .
\tag{19}
$$

If every arrival is trapped in the well, (12) gives $\gamma_{\rm hop}=0.024$, about 6 times the direct loss, and (16), which leaves out the displacement along the wall during hops, gives a decay length of 7.5 nm instead of 18.6 nm. For these energies and within mean field, this loss is an upper estimate, since atoms that are not trapped have a single visit. Among the effects in this list evaluated at 525 K, hopping is the largest. The 7.5 nm is good only to roughly 10%. With $d/L=0.27$ the expansion in (15) overestimates the depth more than before. In the other direction, the $(1-q)/q\approx5$ hops per trapping, each about one site spacing of 0.45 nm long, add about 0.5 nm$^2$ to the mean square axial step of $2d^2/3=2.7$ nm$^2$. At 300 K, where $q\approx0.05$, this hop term is no longer small beside the flight term.

**Desorption.** For a bond energy of 2.0 eV and an attempt rate of $10^{13}$ per second, the desorption rate is $6\times10^{-7}$ per second, against 15 abstractions per second on a filled site. By (11) the loss falls by about two parts in $10^9$ of its value. Desorption would equal $F(s+p)$, and halve the loss, for a bond of 1.08 eV at the outside flux.

**Temperature.** Let $p$ be activated with a barrier of 0.15 eV, and hold $s$ and $d$ fixed. At 500 K, $p$ falls to 0.0017, $\gamma$ to 0.0033, and the depth rises to 20 nm. At 300 K, $\gamma$ is $3.3\times10^{-4}$ and the direct model gives 63 nm. The last figure needs caution: by (19), cooling lowers $q$ when $W>B$, so hopping multiplies the direct loss by a larger factor than at 525 K.

**Gas collisions.** At a total pressure of 1 Torr and a collision cross-section of 0.4 nm$^2$, the hard-sphere mean free path $T/(\sqrt2\,\sigma P_{\rm tot})$ is about $10^5$ nm. This is far longer than the pore diameter, so gas collisions can be neglected here. The atoms are treated as points, so $d$ should be read as the width open to their centres. In a pore this narrow, that width is noticeably smaller than the distance between the walls.

### Comparison with real films

Many reported loss probabilities of oxygen atoms on silica lie between about $10^{-4}$ and $10^{-2}$, depending on temperature and surface condition. The direct value 0.0038 lies in this range, but since its inputs were chosen as rough values, this does not confirm the model. The assumption $f=1$ is not typical: strongly binding sites are thought to cover only a small part of silica. If 0.05 and 0.002 are read as the surface averages $fs$ and $fp$, the steady loss and the depth stand by (10), but settling is faster. This reading requires $f\ge0.05$, since $s$ on a site cannot exceed 1; for sparser sites the average $fs$ must itself be smaller. If they are instead the values on each site, $f=0.01$ lowers the direct loss a hundredfold and lengthens $L$ tenfold. Real low-k pores are also irregular and connected, and methyl groups on their walls react with oxygen atoms. That reaction is an added sink, and its effect on the penetration is not computed here. The depth of 18.6 nm therefore describes direct recombination in a straight, carbon-free pore and is not a prediction of damage depth in a film.

When a loss probability measured in steady state on the same surface, at the same temperature and under comparable flux, is available, it already contains hopping and desorption. If it also stays constant over the range of fluxes found along the pore, it can enter (16) without the correction (12). Where desorption matters it does not stay constant: the loss falls with depth, and radicals penetrate farther than (16) gives with the loss at the pore mouth. Displacement along the wall during hops is still left out of (16).

Equation (5) serves when $s$ and $p$ are known separately, the active sites are alike and the direct process dominates. If the sites differ, (5) must be evaluated for each kind and then averaged. For example, sites that only adsorb beside sites that only abstract give no steady loss, although the averages of $s$ and $p$ are both positive. The numerical output below lists the values used.

## Computed results

```
Test case s, p: 0.3, 0.1
Test loss, simulated / formula: 0.1502 / 0.1500
Test molecules per arrival, simulated: 0.0751
Test coverage, simulated: 0.750
Active fraction in inert-area test: 0.6
Inert-area loss, simulated / formula: 0.0891 / 0.0900
Leaving probability in hopping test: 0.25
Hopping loss, simulated / formula: 0.2840 / 0.2835
Hopping coverage, simulated: 0.748
Desorption/arrival ratio in test: 0.2
Desorption net loss, simulated / formula: 0.1004 / 0.1000
Example s, p: 0.05, 0.002
Temperature: 525 K; kT: 0.04524 eV
O pressure: 0.01 Torr; total: 1.0 Torr
Site density: 5.0 per nm^2
O flux: 3.833e+04 per nm^2 per s
Arrivals per site: 7666 per s
Steady coverage: 0.9615
Steady loss probability: 0.003846
Molecules per arrival: 0.001923
Relaxation time: 2.509 ms
Time from empty to within 10% of steady loss: 12.01 ms
Pore diameter: 2.0 nm
Mean square axial flight / diameter^2: 0.6663
Pore decay length, formula: 18.62 nm
Pore 1/e depth, random walk: 17.94 nm
Diameter / decay length: 0.107
Physisorption well: 0.15 eV; hop barrier: 0.075 eV
Leaving probability per visit: 0.1601
Loss with hopping, all arrivals trapped: 0.02355
Ratio to direct loss: 6.12
Decay length with that loss: 7.52 nm
Bond energy: 2.0 eV; attempt rate: 1e+13 per s
Desorption rate: 6.32e-07 per s
Abstraction rate per filled site: 15.33 per s
Relative loss change by desorption: 1.6e-09
Bond energy where desorption rate = 1/tau: 1.083 eV
Abstraction barrier: 0.15 eV
At 500 K: p = 1.694e-03, loss = 3.278e-03, depth = 20.2 nm
At 300 K: p = 1.664e-04, loss = 3.316e-04, depth = 63.4 nm
Gas collision cross-section: 0.4 nm^2
Gas mean free path: 9.61e+04 nm
```
